# Law–Eberly pulse sequences for arbitrary photon superpositions in a cavity: verification in Python

```python
"""
Law-Eberly preparation of |g> sum_m c_m |m> from |g,0>.

Result under test: the target is reached by n pairs of pulses, each pair being
a classical pulse C followed by a vacuum Rabi pulse Q, where
  C(alpha, phi)  = exp[-i (alpha/2) (e^{i phi} s+ + h.c.)],  alpha = Omega t
  Q(theta, beta) = exp[-i theta (e^{i beta} a s+ + h.c.)],   theta = g t
and the angles follow from evolving the target backward to the vacuum.
s+ = |e><g|, a = photon annihilation operator, g = coupling,
Omega = classical Rabi frequency, delta = emitter-cavity detuning in idles.
The angles come from two-level block formulas; the check exponentiates full
Hamiltonian matrices in a photon space larger than the target needs.
Frequencies are in rad/ns and times in ns.
"""
import numpy as np
from scipy.linalg import expm

PI = np.pi
LEVELS = 16
COUPLING = 2 * PI * 0.010
DRIVE = 2 * PI * 0.100
DETUNING = 2 * PI * 0.200

raise_emitter = np.array([[0, 0], [1, 0]], dtype=complex)   # order: g, e
annihilate = np.diag(np.sqrt(np.arange(1, LEVELS)), 1).astype(complex)
S_PLUS = np.kron(raise_emitter, np.eye(LEVELS))
A_S_PLUS = np.kron(raise_emitter, annihilate)
EXCITED = S_PLUS @ S_PLUS.conj().T


def wrap(angle):
    """Map an angle to the interval from -pi to pi."""
    return float(np.angle(np.exp(1j * angle)))


def h_drive(phi, omega=DRIVE):
    half = 0.5 * omega * np.exp(1j * phi) * S_PLUS
    return half + half.conj().T


def h_coupling(beta):
    half = COUPLING * np.exp(1j * beta) * A_S_PLUS
    return half + half.conj().T


def eliminate(coefficients, common_real_phase=False):
    """Evolve the target backward; return pulses (forward order) and trace."""
    g = np.array(coefficients, dtype=complex)
    g /= np.linalg.norm(g)
    n = len(g) - 1
    e = np.zeros(n + 1, dtype=complex)
    root = np.sqrt(np.arange(1, n + 1))
    pulses, trace = [], [("target", g.copy(), e.copy())]
    for j in range(n, 0, -1):
        if common_real_phase:
            beta = -PI / 2
            theta = (np.arctan2(g[j].real, e[j-1].real) % PI) / np.sqrt(j)
        else:
            beta = np.angle(e[j-1]) - np.angle(g[j]) - PI / 2
            theta = np.arctan2(abs(g[j]), abs(e[j-1])) / np.sqrt(j)
        c, s = np.cos(theta * root), np.sin(theta * root)
        g_new, e_new = g.copy(), e.copy()
        g_new[1:] = c * g[1:] + 1j * np.exp(-1j * beta) * s * e[:-1]
        e_new[:-1] = c * e[:-1] + 1j * np.exp(1j * beta) * s * g[1:]
        g, e = g_new, e_new
        trace.append((f"Q{j} undone", g.copy(), e.copy()))
        alpha = 2 * np.arctan2(abs(e[j-1]), abs(g[j-1]))
        phi = np.angle(e[j-1]) - np.angle(g[j-1]) + PI / 2
        c, s = np.cos(alpha / 2), np.sin(alpha / 2)
        g, e = (c * g + 1j * np.exp(-1j * phi) * s * e,
                c * e + 1j * np.exp(1j * phi) * s * g)
        trace.append((f"C{j} undone", g.copy(), e.copy()))
        pulses.append((alpha, wrap(phi), theta, wrap(beta)))
    return pulses[::-1], trace


def embed(g, e=None):
    state = np.zeros((2, LEVELS), dtype=complex)
    state[0, :len(g)] = g
    if e is not None:
        state[1, :len(e)] = e
    return state.ravel()


def run(pulses, omega=DRIVE, coupling_left_on=False):
    """Forward evolution of |g,0> with full Hamiltonian matrices."""
    state = embed([1.0])
    for alpha, phi, theta, beta in pulses:
        h = h_drive(phi, omega)
        if coupling_left_on:
            h = h + h_coupling(beta)
        state = expm(-1j * h * alpha / omega) @ state
        state = expm(-1j * h_coupling(beta) * theta / COUPLING) @ state
    return state


def infidelity(state, coefficients):
    target = embed(np.array(coefficients) / np.linalg.norm(coefficients))
    return 1 - abs(np.vdot(target, state))**2


def top_product(pulses):
    return np.prod([np.sin(p[0] / 2) * np.sin(p[2] * np.sqrt(j))
                    for j, p in enumerate(pulses, 1)])


# Random complex targets, one to six photons
rng = np.random.default_rng(7)
worst_random = 0.0
for n in range(1, 7):
    for _ in range(4):
        c = rng.normal(size=n + 1) + 1j * rng.normal(size=n + 1)
        c /= np.linalg.norm(c)
        pulses, _ = eliminate(c)
        worst_random = max(worst_random, abs(infidelity(run(pulses), c)))
        assert abs(top_product(pulses) - abs(c[-1])) < 1e-11
assert worst_random < 1e-11

# Real targets need only one common coupling phase
worst_real = 0.0
for n in range(1, 6):
    c = rng.normal(size=n + 1)
    pulses, _ = eliminate(c, common_real_phase=True)
    worst_real = max(worst_real, abs(infidelity(run(pulses), c)))
assert worst_real < 1e-11

# k arbitrary pairs never populate more than k photons, but can reach k
for k in range(1, 5):
    pulses = [(rng.uniform(0.8, 2.5), rng.uniform(-PI, PI),
               rng.uniform(0.4, 1.2), rng.uniform(-PI, PI))
              for _ in range(k)]
    final = run(pulses).reshape(2, LEVELS)
    assert np.sum(abs(final[:, k+1:])**2) < 1e-24
    assert abs(abs(final[0, k]) - abs(top_product(pulses))) < 1e-11

# Hand-derived sequence for (|0> + |2>)/sqrt(2)
hand = [(PI, -PI / 2, PI / 4, PI / 2),
        (PI, PI / 2, PI / (2 * np.sqrt(2)), -PI / 2)]
hand_error = infidelity(run(hand), [1, 0, 1])
assert abs(hand_error) < 1e-12

# Worked example
target = np.array([1, 1, 1, 1j]) / 2
pulses, trace = eliminate(target)
example_error = infidelity(run(pulses), target)
assert abs(example_error) < 1e-12
assert abs(abs(trace[-1][1][0]) - 1) < 1e-12

# Same target with fixed coupling phase and detuned idles between pairs;
# the coupling is taken as exactly off during the idles
state = embed([1.0])
idle_times = []
previous_beta = None
for alpha, phi, theta, beta in pulses:
    if previous_beta is not None:
        idle = ((beta - previous_beta) % (2 * PI)) / DETUNING
        idle_times.append(idle)
        state = expm(-1j * DETUNING * EXCITED * idle) @ state
    state = expm(-1j * h_drive(phi - beta) * alpha / DRIVE) @ state
    state = expm(-1j * h_coupling(0.0) * theta / COUPLING) @ state
    previous_beta = beta
idle_error = infidelity(state, target)
assert abs(idle_error) < 1e-12

# Without idles: try to empty |g,2> using the phase of the third Q pulse
after_third = embed(trace[2][1], trace[2][2])


def left_in_g2(beta, theta):
    back = expm(1j * h_coupling(beta) * theta / COUPLING) @ after_third
    return abs(back[2])**2


theta_grid = np.linspace(0, PI / np.sqrt(2), 361)
common_phase_rest = min(left_in_g2(pulses[2][3], t) for t in theta_grid)
right_phase_rest = left_in_g2(pulses[1][3], pulses[1][2])
assert common_phase_rest > 1e-3 and right_phase_rest < 1e-24

# Coupling left on during the classical pulses
left_on = {r: infidelity(run(pulses, r * COUPLING, True), target)
           for r in (10, 100, 1000, 2000)}
scaling = left_on[1000] / left_on[2000]
assert abs(scaling - 4) < 0.2


def show(values):
    parts = []
    for z in values:
        re, im = round(z.real, 4) + 0.0, round(z.imag, 4) + 0.0
        parts.append(f"{re:+.4f}{im:+.4f}i")
    return "  ".join(parts)


print(f"coupling g/2pi = {COUPLING / (2 * PI) * 1e3:.1f} MHz")
print(f"drive Omega/2pi = {DRIVE / (2 * PI) * 1e3:.1f} MHz")
print(f"idle detuning delta/2pi = {DETUNING / (2 * PI) * 1e3:.1f} MHz")
print("backward amplitudes, photon numbers 0 to 3 (dimensionless):")
for label, g, e in trace:
    print(f"{label:9s} g: {show(g)}")
    print(f"{'':9s} e: {show(e)}")
print("forward pulses, angles in rad:")
total = 0.0
for j, (alpha, phi, theta, beta) in enumerate(pulses, 1):
    print(f"pair {j}: alpha={alpha:.4f} phi={phi:+.4f} "
          f"theta={theta:.4f} beta={beta:+.4f}")
for j, (alpha, phi, theta, beta) in enumerate(pulses, 1):
    t_c, t_q = alpha / DRIVE, theta / COUPLING
    total += t_c + t_q
    print(f"pair {j}: classical {t_c:.3f} ns, vacuum Rabi {t_q:.3f} ns")
print(f"total pulse time without idles = {total:.3f} ns")
for j, idle in enumerate(idle_times, 2):
    print(f"idle before pair {j} = {idle:.3f} ns")
for j, (alpha, phi, theta, beta) in enumerate(pulses, 1):
    print(f"drive phase {j} in idle scheme = {wrap(phi - beta):+.4f} rad")
print(f"total time with idles = {total + sum(idle_times):.3f} ns")
print(f"product of sines = {top_product(pulses):.6f}")
print(f"|c_3| of target = {abs(target[-1]):.6f}")
print(f"infidelity, tunable phase = {abs(example_error):.1e}")
print(f"infidelity, fixed phase with idles = {abs(idle_error):.1e}")
print(f"least |g,2> population, common phase = {common_phase_rest:.4f}")
print(f"infidelity, hand-derived 0+2 sequence = {abs(hand_error):.1e}")
print(f"worst infidelity, 24 random targets = {worst_random:.1e}")
print(f"worst infidelity, 5 real targets, one phase = {worst_real:.1e}")
for ratio, value in left_on.items():
    print(f"coupling left on, Omega/g={ratio}: infidelity {value:.3e}")
print(f"infidelity ratio, Omega/g 1000 to 2000 = {scaling:.3f}")
print("success")
```

Output:

```
coupling g/2pi = 10.0 MHz
drive Omega/2pi = 100.0 MHz
idle detuning delta/2pi = 200.0 MHz
backward amplitudes, photon numbers 0 to 3 (dimensionless):
target    g: +0.5000+0.0000i  +0.5000+0.0000i  +0.5000+0.0000i  +0.0000+0.5000i
          e: +0.0000+0.0000i  +0.0000+0.0000i  +0.0000+0.0000i  +0.0000+0.0000i
Q3 undone g: +0.5000+0.0000i  +0.3081+0.0000i  +0.1421+0.0000i  +0.0000+0.0000i
          e: +0.0000-0.3938i  +0.0000-0.4794i  +0.5000+0.0000i  +0.0000+0.0000i
C3 undone g: +0.1367-0.3788i  +0.0842-0.4611i  +0.5198+0.0000i  +0.0000+0.0000i
          e: -0.4809-0.1077i  -0.2964-0.1311i  +0.0000+0.0000i  +0.0000+0.0000i
Q2 undone g: +0.1367-0.3788i  -0.2540-0.2846i  +0.0000+0.0000i  +0.0000+0.0000i
          e: -0.5358+0.1734i  -0.5602-0.2478i  +0.0000+0.0000i  +0.0000+0.0000i
C2 undone g: -0.4027-0.2541i  -0.4804-0.5384i  +0.0000+0.0000i  +0.0000+0.0000i
          e: -0.2561+0.4324i  +0.0000+0.0000i  +0.0000+0.0000i  +0.0000+0.0000i
Q1 undone g: -0.4027-0.2541i  +0.0000+0.0000i  +0.0000+0.0000i  +0.0000+0.0000i
          e: -0.4481+0.7566i  +0.0000+0.0000i  +0.0000+0.0000i  +0.0000+0.0000i
C1 undone g: -0.8458-0.5336i  +0.0000+0.0000i  +0.0000+0.0000i  +0.0000+0.0000i
          e: +0.0000+0.0000i  +0.0000+0.0000i  +0.0000+0.0000i  +0.0000+0.0000i
forward pulses, angles in rad:
pair 1: alpha=2.1490 phi=-0.0281 theta=0.9625 beta=+2.8340
pair 2: alpha=2.0277 phi=+1.1450 theta=0.7165 beta=+1.9872
pair 3: alpha=2.5877 phi=+1.5708 theta=0.9069 beta=-3.1416
pair 1: classical 3.420 ns, vacuum Rabi 15.318 ns
pair 2: classical 3.227 ns, vacuum Rabi 11.404 ns
pair 3: classical 4.118 ns, vacuum Rabi 14.434 ns
total pulse time without idles = 51.922 ns
idle before pair 2 = 4.326 ns
idle before pair 3 = 0.919 ns
drive phase 1 in idle scheme = -2.8621 rad
drive phase 2 in idle scheme = -0.8422 rad
drive phase 3 in idle scheme = -1.5708 rad
total time with idles = 57.166 ns
product of sines = 0.500000
|c_3| of target = 0.500000
infidelity, tunable phase = 2.2e-16
infidelity, fixed phase with idles = 2.2e-16
least |g,2> population, common phase = 0.0805
infidelity, hand-derived 0+2 sequence = 0.0e+00
worst infidelity, 24 random targets = 8.9e-16
worst infidelity, 5 real targets, one phase = 4.4e-16
coupling left on, Omega/g=10: infidelity 1.311e-01
coupling left on, Omega/g=100: infidelity 1.327e-03
coupling left on, Omega/g=1000: infidelity 1.321e-05
coupling left on, Omega/g=2000: infidelity 3.301e-06
infidelity ratio, Omega/g 1000 to 2000 = 4.001
success
```
